# The shifted Sternheimer equation in plane waves and its empty-state sum: verification in Python

```python
# Result under test (Hartree atomic units). For an insulator, in the plane-wave basis
# |k+q+G|^2/2 <= Ecut, A = H_{k+q} - e_vk + alpha*Pv is positive definite iff the empty
# states at k+q lie above e_vk and alpha > e_vk - e_{1,k+q}; the solution of A x = -Pc b,
# b = exp(i(q+G').r) psi_vk, is the sum over all empty states of that basis, and
# chi0_GG'(q) = 4/(Nk*Omega) sum_vk <b_G|x_G'>.  Pv, Pc: valence / empty projectors at k+q;
# nv: filled bands; W: valence width; k, q, G in units of g = 2 pi/a. Model crystal, cubic lattice.
import numpy as np, itertools
import scipy.linalg as la
from scipy.constants import physical_constants
eV = physical_constants['Hartree energy in eV'][0]
a, Ecut, V1, V2, V3, nv = 6.0, 6.0, 1.0, 0.2, 0.1, 4
g, Omega = 2*np.pi/a, a**3
q = np.array([1/3, 0, 0])
Gs = np.array([(0,0,0),(1,0,0),(-1,0,0),(0,1,0),(0,-1,0),(0,0,1),(0,0,-1)])
nG = len(Gs)
Vf = {tuple(G): -V1/2 for G in Gs[1:]}
Vf.update({s: -V2/8 for s in itertools.product((1,-1), repeat=3)})
Vf[(1,2,0)], Vf[(-1,-2,0)] = -0.5j*V3, 0.5j*V3
trans = list(itertools.product((0.25,-0.25), repeat=2))
mesh = [np.array([x,y,z]) for x in (0,1/3,-1/3) for y,z in trans]
Nk = len(mesh)
def code(n):
    n = np.asarray(n); return (n[...,0]*1000 + n[...,1])*1000 + n[...,2]
def ham(k, rep=1, lam=0.0):   # rep cells along x; lam: amplitude of 2 cos(g x/rep)
    r = range(-5, 6)
    n = np.array(list(itertools.product(range(-5*rep, 5*rep+1), r, r)))
    kin = 0.5*g*g*np.sum((n/np.array([rep,1,1]) + k)**2, axis=1)
    n, kin = n[kin <= Ecut], kin[kin <= Ecut]
    D = code(n)[:,None] - code(n)[None,:]
    H = np.diag(kin).astype(complex)
    for G, v in Vf.items(): H[D == code((rep*G[0], G[1], G[2]))] += v
    H[np.abs(D) == code((1,0,0))] += lam
    return n, kin, H, D
def cg(apply, B, prec, tol=1e-11, maxit=400):   # independent CG on each column
    dot = lambda U, Y: np.sum(U.conj()*Y, axis=0).real
    X = np.zeros_like(B); R = B.copy(); Z = prec*R; P = Z.copy(); rz = dot(R, Z)
    its = np.zeros(B.shape[1], int); hist = [X.copy()]; mincurv = np.inf; b2 = dot(B, B)
    for _ in range(maxit):
        act = dot(R, R) > tol*tol*b2
        if not act.any(): break
        AP = apply(P); curv = dot(P, AP)
        mincurv = min(mincurv, (curv[act]/dot(P, P)[act]).min())
        step = np.where(act, rz/np.where(act, curv, 1), 0)
        X = X + step*P; R = R - step*AP; Z = prec*R; new = dot(R, Z)
        P = Z + np.where(act, new/np.where(act, rz, 1), 0)*P; rz = new
        its += act; hist.append(X.copy())
    return X, R, its, hist, mincurv
def tpa(kin, ekin):   # Teter-Payne-Allan diagonal preconditioner
    x = kin[:,None]/ekin[None,:]; p = 27 + 18*x + 12*x**2 + 8*x**3
    return p/(p + 16*x**4)
def posdef(M):
    try: la.cholesky(M); return True
    except la.LinAlgError: return False

data = []
for k in mesh:
    nk, tk, Hk, _ = ham(k); nq, tq, Hq, _ = ham(k+q)
    ev, C = la.eigh(Hk, subset_by_index=[0, nv-1]); eq, U = la.eigh(Hq, subset_by_index=[0, nv-1])
    S = [(code(nq)[:,None] - code(nk)[None,:] == code(G)).astype(float) for G in Gs]
    data.append(dict(nk=nk, tk=tk, Hk=Hk, nq=nq, tq=tq, Hq=Hq, ev=ev, C=C, eq=eq, U=U, S=S,
                     fk=la.eigh(Hk), fq=la.eigh(Hq)))
top = max(d['ev'][-1] for d in data); W = top - min(d['ev'][0] for d in data)
gap = min(d['fq'][0][nv] for d in data) - top; alpha = 2*W
assert gap > 0.1
print(f"a = {a} bohr, g = {g:.6f} 1/bohr, Omega = {Omega:.1f} bohr^3, Ecut = {Ecut} Ha")
print(f"V1, V2, V3 = {V1}, {V2}, {V3} Ha; nv = {nv}; Nk = {Nk}; |q| = {g/3:.6f} 1/bohr; nG = {nG}")
print(f"gap on mesh = {gap:.6f} Ha = {gap*eV:.3f} eV; W = {W:.6f} Ha; alpha = 2W = {alpha:.6f} Ha")

# matrices against real-space products
d = data[0]; N = 16; x = np.arange(N)*a/N; Xg, Yg, Zg = np.meshgrid(x, x, x, indexing='ij')
Vr = -V1*(np.cos(g*Xg)+np.cos(g*Yg)+np.cos(g*Zg)) - V2*np.cos(g*Xg)*np.cos(g*Yg)*np.cos(g*Zg) + V3*np.sin(g*(Xg+2*Yg))
def to_r(c, n):
    A = np.zeros((N,N,N), complex); A[tuple(n.T)] = c; return np.fft.ifftn(A)
rng = np.random.default_rng(1); c = rng.normal(size=len(d['nq'])) + 1j*rng.normal(size=len(d['nq']))
assert np.abs(d['tq']*c + np.fft.fftn(Vr*to_r(c, d['nq']))[tuple(d['nq'].T)] - d['Hq']@c).max() < 1e-11
for G, S in zip(Gs, d['S']):
    ph = np.exp(1j*g*(G[0]*Xg+G[1]*Yg+G[2]*Zg))
    assert np.abs(np.fft.fftn(ph*to_r(d['C'][:,-1], d['nk']))[tuple(d['nq'].T)] - S@d['C'][:,-1]).max() < 1e-12

# one equation: k = (0,1/4,1/4), top valence band, G' = 0
Hq, U, eq, e = d['Hq'], d['U'], d['eq'], d['ev'][-1]; eF, UF = d['fq']; n = len(eF)
Pv = U@U.conj().T; Aof = lambda al: Hq - e*np.eye(n) + al*Pv
b = d['S'][0]@d['C'][:,-1]; bc = b - Pv@b; astar = e - eq[0]; A = Aof(alpha)
xs = -UF[:,nv:]@((UF[:,nv:].conj().T@b)/(eF[nv:] - e))
spec = la.eigvalsh(A); kappa = spec[-1]/spec[0]
assert np.abs(spec - np.sort(np.r_[eF[nv:]-e, eF[:nv]-e+alpha])).max() < 1e-11
assert posdef(Aof(astar+1e-6)) and not posdef(Aof(astar-1e-6))
assert not posdef(Hq - (eF[nv]+1e-6)*np.eye(n) + 100*Pv)     # level above an empty state at k+q: shift cannot help
A0 = d['Hk'] - e*np.eye(len(d['nk']))                        # q = 0
assert np.abs(la.eigvalsh(A0)).min() < 1e-12 and posdef(A0 + alpha*d['C']@d['C'].conj().T)
print(f"k = g(0,1/4,1/4): plane waves at k = {len(d['nk'])}, at k+q = {n}")
print("e_vk (Ha):", np.round(d['ev'], 6)); print("e_v,k+q (Ha):", np.round(eq, 6))
print(f"lowest empty at k+q = {eF[nv]:.6f} Ha, highest = {eF[-1]:.6f} Ha; alpha* = {astar:.6f} Ha")
print("valence block of A at alpha=0 (Ha):", np.round(eq-e, 6))
print("valence block of A at alpha=2W (Ha):", np.round(eq-e+alpha, 6))
print(f"spec A: min = {spec[0]:.6f} Ha, max = {spec[-1]:.6f} Ha, kappa = {kappa:.4f}")
for al in (0.0, astar/2, alpha, 100.0):
    xa = la.solve(Aof(al), -bc); err = la.norm(xa-xs)
    assert err < 1e-9 and la.norm(Pv@xa) < 1e-9
    print(f"direct solve alpha = {al:.4f} Ha: |x - x_sum| = {err:.1e} 1/Ha")
Fmin = np.vdot(b, xs).real
print(f"|b| = {la.norm(b):.6f}, |Pc b| = {la.norm(bc):.6f}, |x| = {la.norm(xs):.6f} 1/Ha, <b|x> = {Fmin:.8f} 1/Ha")
for al in (alpha, 2*alpha):
    xw = la.solve(Aof(al), -b)
    assert la.norm(xw - xs + U@((U.conj().T@b)/(eq-e+al))) < 1e-10 and la.norm(xw-xs) > 1e-2
    print(f"no Pc on right side, alpha = {al:.4f} Ha: <b|x> = {np.vdot(b, xw).real:.8f} 1/Ha")
rhs = -bc[:,None]; one = np.ones((n,1))
ekin = np.array([np.sum(d['tk']*abs(d['C'][:,-1])**2)]); K = tpa(d['tq'], ekin)
F = lambda y, M: (np.vdot(y, M@y) + 2*np.vdot(y, bc)).real
eA = lambda y: np.sqrt(np.vdot(y-xs, A@(y-xs)).real)
_, _, it0, h0, _ = cg(lambda P: A@P, rhs, one); rho = (kappa**.5-1)/(kappa**.5+1)
assert all(eA(y[:,0]) <= 2*rho**j*eA(0*xs) + 1e-12 for j, y in enumerate(h0))
Xp, _, it1, h1, cur1 = cg(lambda P: A@P, rhs, K); Fs = np.array([F(y[:,0], A) for y in h1])
assert np.all(np.diff(Fs) < 1e-13) and cur1 > 0 and it1[0] < it0[0] and la.norm(Xp[:,0]-xs) < 1e-9
assert all(abs(F(y[:,0], A) - Fmin - eA(y[:,0])**2) < 1e-12 for y in h1)
assert F(xs + U[:,0], Aof(0)) < Fmin - 0.1 and F(xs + U[:,0], A) > Fmin
print(f"band kinetic energy = {ekin[0]:.6f} Ha; rho = {rho:.4f}; CG steps to 1e-11: plain {it0[0]}, TPA {it1[0]}")
for j in (1, 2, 5, 10):
    print(f"TPA step {j}: |x_j - x| = {la.norm(h1[j][:,0]-xs):.2e} 1/Ha, F - Fmin = {Fs[j]-Fmin:.2e} 1/Ha")
for al in (0.0, astar+1e-3, 100.0):
    M = Aof(al); Xa, _, ita, _, cur = cg(lambda P: M@P, rhs, K)
    assert (cur < 0) == (al < astar)
    print(f"TPA alpha = {al:.4f} Ha: steps {ita[0]}, min curvature {cur:.4f} Ha, error {la.norm(Xa[:,0]-xs):.1e} 1/Ha")
seed = 1e-8*la.norm(bc); grow = []
for al in (0.0, alpha):
    M = Aof(al); R = cg(lambda P: M@P, rhs + seed*U[:,:1], one, tol=0.0, maxit=15)[1]
    grow.append(abs(np.vdot(U[:,0], R[:,0]))/seed)
assert grow[0] > 10 and grow[1] < 1
print(f"valence seed 1e-8 after 15 plain steps: factor {grow[0]:.3g} (alpha=0), {grow[1]:.3g} (alpha=2W)")

# chi0: Sternheimer, empty-state sum, Adler-Wiser
pref = 4/(Nk*Omega); Ncs = [4, 10, 20, 40, 80]; trunc = np.zeros(len(Ncs))
chi = np.zeros((nG,nG), complex); chi_s = chi.copy(); chi_aw = chi.copy(); steps = []; xerr = 0
for d in data:
    U, Hq, ev = d['U'], d['Hq'], d['ev']; eps = np.tile(ev, nG)
    B = np.hstack([S@d['C'] for S in d['S']])
    assert all(posdef(Hq - x_*np.eye(len(Hq)) + alpha*U@U.conj().T) for x_ in ev)
    ek = np.tile(np.sum(d['tk'][:,None]*abs(d['C'])**2, axis=0), nG)
    X, _, its, _, _ = cg(lambda P: Hq@P - eps*P + alpha*(U@(U.conj().T@P)),
                         -(B - U@(U.conj().T@B)), tpa(d['tq'], ek))
    steps += list(its)
    chi += pref*np.einsum('iav,ibv->ab', B.conj().reshape(-1,nG,nv), X.reshape(-1,nG,nv))
    eF, UF = d['fq']; eK, UK = d['fk']
    M = UF[:,nv:].conj().T@B; T = M/(eF[nv:,None] - eps)
    xerr = max(xerr, np.abs(X + UF[:,nv:]@T).max())
    chi_s -= pref*np.einsum('iav,ibv->ab', M.conj().reshape(-1,nG,nv), T.reshape(-1,nG,nv))
    trunc -= pref*np.array([np.sum((M.conj()*T)[:m,:nv]).real for m in Ncs])
    df = (np.arange(len(eK)) < nv)[None,:]*1.0 - (np.arange(len(eF)) < nv)[:,None]*1.0
    w = df/np.where(df != 0, eK[None,:] - eF[:,None], 1.0)
    Ms = np.array([(UF.conj().T@S@UK).ravel() for S in d['S']])
    chi_aw += 2/(Nk*Omega)*(Ms.conj()*w.ravel())@Ms.T
sc = np.abs(chi).max(); e1, e2 = np.abs(chi-chi_s).max()/sc, np.abs(chi-chi_aw).max()/sc
assert xerr < 1e-9 and e1 < 1e-9 and e2 < 1e-9
assert np.abs(chi - chi.conj().T).max() < 1e-9*sc and la.eigvalsh(chi)[-1] < 0
assert np.all(np.diff(np.r_[0, trunc, chi[0,0].real]) < 0)
print(f"systems solved {len(steps)}, CG steps mean {np.mean(steps):.1f}, max {max(steps)}; max |x - x_sum| = {xerr:.1e} 1/Ha")
print(f"chi0_00: Sternheimer {chi[0,0].real:.10e}, sum {chi_s[0,0].real:.10e} 1/(Ha bohr^3)")
print(f"chi0_00: Adler-Wiser {chi_aw[0,0].real:.10e} 1/(Ha bohr^3); rel. matrix differences {e1:.1e}, {e2:.1e}")
for i in range(1, nG):
    print(f"G={tuple(int(t) for t in Gs[i])}: chi0_G0 = {chi[i,0]:.5e}, chi0_GG = {chi[i,i].real:.5e} 1/(Ha bohr^3)")
for m, t in zip(Ncs, trunc): print(f"{m} empty bands: chi0_00 = {t:.6e} 1/(Ha bohr^3), missing fraction {1-t/chi[0,0].real:.2e}")

# finite differences in a 3x1x1 supercell perturbed by 2 lam cos(q.r)
def supercell(lam):
    dens = np.zeros(nG, complex); E = 0.0
    for y, z in trans:
        _, _, H, D = ham(np.array([0, y, z]), 3, lam)
        w_, C = la.eigh(H, subset_by_index=[0, 3*nv-1]); r = C@C.conj().T
        dens += 2/(Nk*Omega)*np.array([r[D == code((1+3*G[0], G[1], G[2]))].sum() for G in Gs])
        E += 2*w_.sum()/Nk
    return dens, E
E0 = 2*sum(d['ev'].sum() for d in data)/Nk; errs = []
for lam in (2e-3, 1e-3):
    (n1, Ep), (n2, Em) = supercell(lam), supercell(-lam)
    fd = (n1-n2)/(2*lam); E2 = (Ep+Em-2*E0)/(2*lam**2)
    errs.append(la.norm(fd-chi[:,0])/la.norm(chi[:,0]))
    print(f"lam = {lam} Ha: FD chi0_00 = {fd[0].real:.8e} 1/(Ha bohr^3), column rel. error {errs[-1]:.2e}, E2 = {E2:.6f} 1/Ha")
assert errs[1] < 1e-4 and 3.5 < errs[0]/errs[1] < 4.5
assert abs(E2/(Omega*chi[0,0].real) - 1) < 1e-4
print(f"band energy E0 = {E0:.6f} Ha/cell; Omega*chi0_00 = {Omega*chi[0,0].real:.6f} 1/Ha; error ratio {errs[0]/errs[1]:.3f}")
vs = np.sqrt(4*np.pi)/(g*la.norm(q+Gs, axis=1)); epsm = np.eye(nG) - vs[:,None]*chi*vs[None,:]
print(f"4 pi/q^2 = {vs[0]**2:.4f} Ha bohr^3; eps_00 = {epsm[0,0].real:.6f}; 1/[eps^-1]_00 (7 G) = {1/la.inv(epsm)[0,0].real:.6f}")
print("every check passed")
```

Printed output:

```
a = 6.0 bohr, g = 1.047198 1/bohr, Omega = 216.0 bohr^3, Ecut = 6.0 Ha
V1, V2, V3 = 1.0, 0.2, 0.1 Ha; nv = 4; Nk = 12; |q| = 0.349066 1/bohr; nG = 7
gap on mesh = 0.564595 Ha = 15.363 eV; W = 0.971711 Ha; alpha = 2W = 1.943421 Ha
k = g(0,1/4,1/4): plane waves at k = 151, at k+q = 154
e_vk (Ha): [-1.626368 -0.688239 -0.686481 -0.654658]
e_v,k+q (Ha): [-1.624332 -0.699894 -0.685753 -0.683784]
lowest empty at k+q = 0.018196 Ha, highest = 6.840894 Ha; alpha* = 0.969674 Ha
valence block of A at alpha=0 (Ha): [-0.969674 -0.045236 -0.031096 -0.029126]
valence block of A at alpha=2W (Ha): [0.973747 1.898185 1.912325 1.914295]
spec A: min = 0.672854 Ha, max = 7.495551 Ha, kappa = 11.1399
direct solve alpha = 0.0000 Ha: |x - x_sum| = 2.8e-13 1/Ha
direct solve alpha = 0.4848 Ha: |x - x_sum| = 2.1e-14 1/Ha
direct solve alpha = 1.9434 Ha: |x - x_sum| = 8.2e-15 1/Ha
direct solve alpha = 100.0000 Ha: |x - x_sum| = 8.4e-15 1/Ha
|b| = 0.999677, |Pc b| = 0.441505, |x| = 0.574908 1/Ha, <b|x> = -0.25319187 1/Ha
no Pc on right side, alpha = 1.9434 Ha: <b|x> = -0.70571516 1/Ha
no Pc on right side, alpha = 3.8868 Ha: <b|x> = -0.46732722 1/Ha
band kinetic energy = 1.154728 Ha; rho = 0.5389; CG steps to 1e-11: plain 34, TPA 30
TPA step 1: |x_j - x| = 1.76e-01 1/Ha, F - Fmin = 4.92e-02 1/Ha
TPA step 2: |x_j - x| = 7.03e-02 1/Ha, F - Fmin = 1.01e-02 1/Ha
TPA step 5: |x_j - x| = 1.08e-02 1/Ha, F - Fmin = 1.36e-04 1/Ha
TPA step 10: |x_j - x| = 1.36e-04 1/Ha, F - Fmin = 4.29e-08 1/Ha
TPA alpha = 0.0000 Ha: steps 46, min curvature -0.2080 Ha, error 3.9e-13 1/Ha
TPA alpha = 0.9707 Ha: steps 38, min curvature 0.0025 Ha, error 4.7e-13 1/Ha
TPA alpha = 100.0000 Ha: steps 42, min curvature 1.2132 Ha, error 1.1e-12 1/Ha
valence seed 1e-8 after 15 plain steps: factor 193 (alpha=0), 0.000232 (alpha=2W)
systems solved 336, CG steps mean 30.6, max 32; max |x - x_sum| = 9.6e-13 1/Ha
chi0_00: Sternheimer -6.6865111354e-03, sum -6.6865111354e-03 1/(Ha bohr^3)
chi0_00: Adler-Wiser -6.6865111354e-03 1/(Ha bohr^3); rel. matrix differences 2.0e-13, 1.9e-13
G=(1, 0, 0): chi0_G0 = -1.01408e-02-6.21427e-05j, chi0_GG = -2.99037e-02 1/(Ha bohr^3)
G=(-1, 0, 0): chi0_G0 = 9.27407e-03-1.04769e-04j, chi0_GG = -1.92972e-02 1/(Ha bohr^3)
G=(0, 1, 0): chi0_G0 = -4.16341e-03+1.09676e-04j, chi0_GG = -2.97521e-02 1/(Ha bohr^3)
G=(0, -1, 0): chi0_G0 = -4.23047e-03+1.61881e-04j, chi0_GG = -2.99197e-02 1/(Ha bohr^3)
G=(0, 0, 1): chi0_G0 = -4.20975e-03-7.38428e-06j, chi0_GG = -2.99346e-02 1/(Ha bohr^3)
G=(0, 0, -1): chi0_G0 = -4.20975e-03-7.38428e-06j, chi0_GG = -2.99346e-02 1/(Ha bohr^3)
4 empty bands: chi0_00 = -4.776885e-03 1/(Ha bohr^3), missing fraction 2.86e-01
10 empty bands: chi0_00 = -6.617841e-03 1/(Ha bohr^3), missing fraction 1.03e-02
20 empty bands: chi0_00 = -6.680759e-03 1/(Ha bohr^3), missing fraction 8.60e-04
40 empty bands: chi0_00 = -6.685413e-03 1/(Ha bohr^3), missing fraction 1.64e-04
80 empty bands: chi0_00 = -6.685945e-03 1/(Ha bohr^3), missing fraction 8.47e-05
lam = 0.002 Ha: FD chi0_00 = -6.68654868e-03 1/(Ha bohr^3), column rel. error 3.89e-06, E2 = -1.444290 1/Ha
lam = 0.001 Ha: FD chi0_00 = -6.68652052e-03 1/(Ha bohr^3), column rel. error 9.73e-07, E2 = -1.444287 1/Ha
band energy E0 = -7.362157 Ha/cell; Omega*chi0_00 = -1.444286 1/Ha; error ratio 4.000
4 pi/q^2 = 103.1324 Ha bohr^3; eps_00 = 1.689596; 1/[eps^-1]_00 (7 G) = 1.464458
every check passed
```
